\section{The fluence that doubles the drift resistance}

\subsection{A wrong attempt}

The calculation in this subsection is wrong: one of its lines is false, and so is its answer. It seeks the fluence of $5$~MeV protons that doubles the drift resistance of a $\beta$-Ga$_2$O$_3$ Schottky diode rated at $V_B=1$~kV, starting from a carrier-removal rate that belongs to electrons. The premises in the next two paragraphs are kept in the mended derivation.

The drift layer is planar, has thickness $W$, and is uniformly doped with fully ionised donors of density $N_D$. The elementary charge is $q>0$. The built-in voltage is set to zero, and the rated voltage is identified with the breakdown voltage, at which the field at the contact reaches a fixed critical value $\mathcal{E}_c$. The design is non-punch-through: before irradiation the depletion edge reaches the substrate just at breakdown. The field lies along the $a^*$ direction, for which the static permittivity at room temperature is $\varepsilon=10.2\,\varepsilon_0$ (compiled value, Gopalan 2020). We assume $\mathcal{E}_c=5$~MV/cm and an electron mobility $\mu=100\ \mathrm{cm^2/(V\,s)}$ that irradiation leaves unchanged. These and the later assumed parameters define a model diode, and the numerical results are those of the model.

The fluence $\Phi$ is the number of projectiles per unit area at normal incidence. Each projectile crosses the layer in a straight line at constant kinetic energy $E$. Free electrons are lost by capture at deep acceptors formed from displaced atoms, and by no other mechanism. The loss is linear in fluence, with a removal rate $e_r=-dn/d\Phi$, where $n$ is the free-electron density. For a reference beam of $2$~MeV electrons we assume $e_{\mathrm{ref}}=2\ \mathrm{cm^{-1}}$.

By Gauss's law the magnitude of the field at breakdown falls with depth $z$ as $\mathcal{E}_c-qN_Dz/\varepsilon$. It vanishes at $z=W$, and its integral over the layer is $V_B=\mathcal{E}_cW/2$. These two conditions give
\begin{equation}
W=\frac{2V_B}{\mathcal{E}_c},\qquad N_D=\frac{\varepsilon\mathcal{E}_c^2}{2qV_B},
\label{eq:design}
\end{equation}
or $W=4\ \mu\mathrm{m}$ and $N_D=7.05 \times 10^{16}\ \mathrm{cm^{-3}}$. In the on-state the whole thickness conducts. The drift resistance multiplied by the area is $R=W/(q\mu n)$, and before irradiation it equals
\begin{equation}
R_0=\frac{W}{q\mu N_D}=\frac{4V_B^2}{\varepsilon\mu\mathcal{E}_c^3}=3.54 \times 10^{-4}\ \Omega\,\mathrm{cm^2}.
\label{eq:R0}
\end{equation}
Irradiation changes neither $W$ nor $\mu$, so linear removal gives
\begin{equation}
n=N_D-e_r\Phi,\qquad \frac{R}{R_0}=\frac{1}{1-e_r\Phi/N_D},\qquad 0\le\Phi<\frac{N_D}{e_r}.
\label{eq:linear}
\end{equation}
The resistance doubles when half of the carriers are gone, which happens at the fluence
\begin{equation}
\Phi_2=\frac{N_D}{2e_r}=\frac{\varepsilon\mathcal{E}_c^2}{4q\,e_rV_B}.
\label{eq:phi2}
\end{equation}
The attempt now treats the removal rate as a constant of the crystal, to be used for protons and electrons of every energy:
\begin{equation}
e_r(\text{projectile},E)=e_{\mathrm{ref}}\qquad\text{(wrong)}.
\label{eq:slip}
\end{equation}
Inserting this into Eq.~\eqref{eq:phi2}, it reports for the protons
\begin{equation}
\Phi_2^{\mathrm{w}}=\frac{\varepsilon\mathcal{E}_c^2}{4q\,e_{\mathrm{ref}}V_B}=1.76 \times 10^{16}\ \mathrm{cm^{-2}}\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}

\subsection{The symptom}

Equation~\eqref{eq:wrong} has the dimension of a fluence and falls as $1/V_B$. Neither fact tests it, because any constant inverse length in place of $e_{\mathrm{ref}}$ would pass both checks. What gives it away is that it contains neither the mass nor the energy of the projectile. It therefore predicts the same damage for a beam that cannot displace a single atom.

To exhibit such a beam, consider an elastic collision with a nucleus of mass $M$, initially at rest. Let $p$ be the momentum and $\theta$ the scattering angle in the centre-of-mass frame. The momentum transfer is $2p\sin(\theta/2)$, so the nonrelativistic recoil energy is
\begin{equation}
T=T_m\sin^2\frac{\theta}{2},\qquad T_m=\frac{2p^2}{M}.
\label{eq:recoil}
\end{equation}
Protons, of mass $m_p$ and laboratory speed $v$, are treated nonrelativistically, with $v^2=2E/m_p$ and $p=m_pMv/(m_p+M)$. Electrons, of mass $m_e$, are treated relativistically and to lowest order in the ratio of their total energy to $Mc^2$. Then $p$ is their laboratory momentum, $p^2c^2=E(E+2m_ec^2)$, and $v^2/c^2=1-[m_ec^2/(E+m_ec^2)]^2$. The largest recoil energies are
\begin{equation}
T_m^{(p)}=\frac{4m_pM}{(m_p+M)^2}\,E,\qquad
T_m^{(e)}=\frac{2E(E+2m_ec^2)}{Mc^2}.
\label{eq:Tm}
\end{equation}

Let an atom leave its site when $T$ reaches a sharp threshold $T_d$, for which we assume $25$~eV on both sublattices. The masses are $69.72$~amu for gallium and $16.00$~amu for oxygen. Solving $T_m^{(e)}=T_d$ gives the lowest electron energy that displaces an atom,
\begin{equation}
E_{\mathrm{th}}=\sqrt{m_e^2c^4+\tfrac12Mc^2T_d}-m_ec^2,
\label{eq:threshold}
\end{equation}
which is $0.158$~MeV for oxygen and $0.525$~MeV for gallium. An electron of $0.1$~MeV lies below both thresholds: it gives at most $15.1$~eV to oxygen and $3.46$~eV to gallium. By our premises it creates no acceptors and leaves the resistance at $R_0$ at any fluence. Yet the attempt has these electrons double the resistance at $1.76 \times 10^{16}\ \mathrm{cm^{-2}}$. It contradicts its own premises.

This contradiction removes the ground for the proton answer as well. A reference electron can give a gallium atom at most $186$~eV, whereas a $5$~MeV proton can give it $281$~keV. The attempt assigns equal damage to the two without examining either how often they collide or what follows a collision.

\subsection{The faulty line}

The faulty line is Eq.~\eqref{eq:slip}. Equations~\eqref{eq:design} and \eqref{eq:R0} describe the unirradiated diode, and Eqs.~\eqref{eq:linear} and \eqref{eq:phi2} hold for any one beam with a nonzero removal rate, provided that $e_r$ is the rate of that beam.

The meaning of $e_r$ shows what must replace it. A slice of area $A$ and thickness $dz$ is crossed by $\Phi A$ projectiles and loses $e_r\Phi A\,dz$ carriers. Hence $e_r$ is the number of carriers removed per projectile and per unit length of its path. For independent collisions, a count per unit path is a density of targets multiplied by a cross section, and the cross section depends on the projectile and on its energy. We therefore write
\begin{equation}
e_r=\eta\Lambda,\qquad
\Lambda=n_f\sum_i c_i\sigma_i,\qquad
\sigma_i=\int_0^{T_{m,i}}\nu(T)\,\frac{d\sigma_i}{dT}\,dT.
\label{eq:rate}
\end{equation}
Here $n_f$ is the density of formula units, assumed to be $2 \times 10^{22}\ \mathrm{cm^{-3}}$, and $c_i$ counts the atoms of species $i$ in one unit: 2 for gallium and 3 for oxygen. The function $\nu(T)$ is the number of atoms displaced by a recoil of energy $T$, the recoiling atom included. Thus $\Lambda$ is the number of displacements per unit path, and $\eta$ is the mean number of carriers removed per displacement. It is a premise of the model that $\eta$ is independent of the projectile, the recoil energy, the sublattice and the fluence. The reference rate then fixes $\eta$, while $\Lambda$ has to be calculated for each beam.

\subsection{The mended derivation}

We take the collisions to be elastic Coulomb scattering from bare point nuclei of charge $Zq$, with $Z=31$ for gallium and $Z=8$ for oxygen. Protons follow the Rutherford cross section, and electrons the Mott cross section in the first Born approximation. With $\kappa=q^2/(4\pi\varepsilon_0)$ both take the form
\begin{equation}
\frac{d\sigma}{d\Omega}=\left(\frac{Z\kappa}{2pv}\right)^2\frac{1-b\sin^2(\theta/2)}{\sin^4(\theta/2)},
\label{eq:angular}
\end{equation}
where $b=0$ for protons and $b=v^2/c^2$ for electrons. Equation~\eqref{eq:recoil} gives $d\Omega=2\pi\sin\theta\,d\theta=4\pi\,dT/T_m$. Substituting $\sin^2(\theta/2)=T/T_m$ and $T_m=2p^2/M$, we find that the momentum cancels from the prefactor:
\begin{equation}
\frac{d\sigma}{dT}=\frac{2\pi Z^2\kappa^2}{Mv^2}\,\frac{1}{T^2}\left(1-b\,\frac{T}{T_m}\right),\qquad T\le T_m.
\label{eq:dsdT}
\end{equation}
The prefactor depends on the projectile through its speed. At a given recoil energy it is larger for the slower of two projectiles, in the ratio of their inverse squared speeds.

For the number of displacements we adopt the Kinchin--Pease function, with the whole recoil energy counted as available for atomic collisions:
\begin{equation}
\nu(T)=
\begin{cases}
0, & T<T_d,\\
1, & T_d\le T<2T_d,\\
T/(2T_d), & T\ge 2T_d.
\end{cases}
\label{eq:KP}
\end{equation}
Introduce $t=T/(2T_d)$ and $x=T_m/(2T_d)$. The integral in Eq.~\eqref{eq:rate} becomes
\begin{equation}
\sigma=\frac{\pi Z^2\kappa^2}{Mv^2T_d}\,G(x,b),\qquad
G(x,b)=\int_0^x\nu\,\Bigl(1-\frac{bt}{x}\Bigr)\frac{dt}{t^2}.
\label{eq:sigma}
\end{equation}
For $x\ge1$ there are two contributions. Single displacements, with $\tfrac12\le t<1$ and $\nu=1$, give $1-(b/x)\ln2$. Cascades, with $1\le t\le x$ and $\nu=t$, give $\ln x-b(x-1)/x$. For $\tfrac12\le x<1$ the first interval ends at $t=x$ and the second is absent. Altogether,
\begin{equation}
G(x,b)=
\begin{cases}
0, & x<\tfrac12,\\[1mm]
2-\dfrac1x-\dfrac{b}{x}\ln 2x, & \tfrac12\le x<1,\\[3mm]
1+\ln x-b\left(1-\dfrac{1-\ln2}{x}\right), & x\ge1.
\end{cases}
\label{eq:G}
\end{equation}
The branches join continuously, with the value 0 at $x=\tfrac12$ and $1-b\ln2$ at $x=1$. The first branch cures the symptom: below the thresholds of Eq.~\eqref{eq:threshold} the removal rate is zero.

To sum over the sublattices, define a total weight $S$ and a weighted mean $\bar G$,
\begin{equation}
S=\sum_i\frac{c_iZ_i^2}{M_i},\qquad
\bar G=\sum_i w_i\,G(x_i,b),\qquad
w_i=\frac{c_iZ_i^2}{M_iS}.
\label{eq:weights}
\end{equation}
The weights are $0.697$ for gallium and $0.303$ for oxygen, whatever the beam. The removal rate is then
\begin{equation}
e_r=\eta\,\frac{\pi\kappa^2n_fS}{T_d}\,\frac{\bar G}{v^2}.
\label{eq:er}
\end{equation}
For the reference electrons, $\Lambda=4.30\ \mathrm{cm^{-1}}$, and the assumed $e_{\mathrm{ref}}$ corresponds to $\eta=0.465$. Dividing Eq.~\eqref{eq:er} by its value for the reference beam eliminates $\eta$, $n_f$ and $S$:
\begin{equation}
K\equiv\frac{e_r}{e_{\mathrm{ref}}}=\frac{v_{\mathrm{ref}}^2}{v^2}\,\frac{\bar G}{\bar G_{\mathrm{ref}}}.
\label{eq:K}
\end{equation}
This equation replaces Eq.~\eqref{eq:slip}, which amounts to setting $K=1$ for every beam. The mended doubling fluence is
\begin{equation}
\boxed{\;\Phi_2=\frac{\varepsilon\mathcal{E}_c^2}{4q\,e_r(\text{projectile},E)\,V_B}=\frac{\Phi_2^{\mathrm{w}}}{K}\;}
\label{eq:mended}
\end{equation}
The first form rests on the non-punch-through design, constant mobility and uniform, linear removal. The value of $K$ in the second rests in addition on the cross sections \eqref{eq:angular}, the displacement function \eqref{eq:KP} and a common $\eta$.

For a given beam and fixed $\mathcal{E}_c$, the tolerated fluence falls inversely with the rated voltage. The reason lies in Eq.~\eqref{eq:design}: a higher rating requires proportionally fewer donors per unit volume, while the beam removes the same number of carriers per unit volume. The mobility cancels from $R/R_0$ and does not enter $\Phi_2$.

\subsection{The size of the error}

By Eq.~\eqref{eq:mended}, $K$ is the factor by which the attempt overstates the doubling fluence. For $5$~MeV protons it is the product of a speed factor $v_{\mathrm{ref}}^2/v^2=89.9$ and a recoil factor $\bar G/\bar G_{\mathrm{ref}}=5.40$. The first arises because the protons are slower than the reference electrons. The second arises because their recoil spectrum extends to higher energy and lacks the negative term in $b$. Thus
\begin{equation}
K=485,\qquad e_r=971\ \mathrm{cm^{-1}},\qquad
\Phi_2=3.63 \times 10^{13}\ \mathrm{cm^{-2}},
\label{eq:answer}
\end{equation}
against the wrong value $1.76 \times 10^{16}\ \mathrm{cm^{-2}}$. The attempt overstates the proton tolerance of the model diode by more than two orders of magnitude. Table~\ref{tab:beams} gives the same calculation for other beams.

\begin{table}[ht]
\centering
\caption{Removal rate and doubling fluence of the model $1$~kV diode. The wrong attempt assigns the values of the $2$~MeV electrons to every row.}
\label{tab:beams}
\begin{tabular}{lcccccc}
\hline
Beam & $E$ (MeV) & $v^2/c^2$ & $\bar G$ & $e_r$ (cm$^{-1}$) & $\Phi_2$ (cm$^{-2}$) & $K$\\
\hline
electron & $1$ & $0.886$ & $0.947$ & $1.10$ & $3.20 \times 10^{16}$ & $0.551$\\
electron & $2$ & $0.959$ & $1.86$ & $2$ & $1.76 \times 10^{16}$ & $1$\\
proton & $2$ & $0.00426$ & $9.14$ & $2210$ & $1.60 \times 10^{13}$ & $1100$\\
proton & $5$ & $0.0107$ & $10.1$ & $971$ & $3.63 \times 10^{13}$ & $485$\\
proton & $10$ & $0.0213$ & $10.7$ & $519$ & $6.79 \times 10^{13}$ & $259$\\
\hline
\end{tabular}
\end{table}

The error can also be read as a resistance. At the proton fluence of Eq.~\eqref{eq:answer}, where the resistance has doubled, the attempt takes the removed fraction of carriers to be $1/(2K)$. It predicts a relative rise of $1/(2K-1)$, or $0.103$ percent. A safety factor of $10$ applied to the wrong answer does not rescue it. The permitted fluence would still be $24.3$ times the fluence $2\Phi_2=N_D/e_r$ at which Eq.~\eqref{eq:linear} leaves no free carriers.

Equal energies do not justify a common rate: at $2$~MeV the proton rate is $1100$ times the electron rate. Nor does one rate serve for one kind of particle. For protons with all $x_i\ge1$, both $v^2$ and the $x_i$ are proportional to $E$, and $b=0$. Equation~\eqref{eq:G} then gives $d\bar G/d\ln E=1$, and since $\Phi_2\propto v^2/\bar G$,
\begin{equation}
\frac{d\ln\Phi_2}{d\ln E}=1-\frac{1}{\bar G}.
\label{eq:slope}
\end{equation}
This slope is $0.901$ at $5$~MeV, so faster protons are tolerated in greater number. A rate belonging to $10$~MeV protons, applied at $2$~MeV, overstates the doubling fluence by a factor of $4.25$. The two electron rows run the other way: between them $\bar G$ grows by a larger factor than $v^2$, and the faster electrons do more damage.

In a mixed beam the linear losses add, $n=N_D-\sum_j e_{r,j}\Phi_j$, so the resistance doubles when $\sum_j\Phi_j/\Phi_{2,j}=1$. If a fraction $f$ of the projectiles are $5$~MeV protons and the rest are reference electrons, the total doubling fluence is
\begin{equation}
\Phi_2^{\mathrm{mix}}=\frac{\Phi_2^{\mathrm{w}}}{1-f+fK}.
\label{eq:mix}
\end{equation}
With $f=1$ percent, the protons cause $83.1$ percent of the carrier loss, and the single rate overstates the tolerance by a factor of $5.84$.

Finally, Eq.~\eqref{eq:K} shows which assumptions control the error. The factor $K$ contains none of $\varepsilon$, $\mathcal{E}_c$, $\mu$, $V_B$, $n_f$ or $e_{\mathrm{ref}}$. Unequal yields $\eta_p$ and $\eta_e$ for protons and electrons would multiply it by $\eta_p/\eta_e$. The displacement threshold enters through the $x_i$: for assumed thresholds of $15$ and $40$~eV, the factor for $5$~MeV protons is $404$ and $603$, respectively. With a common yield, the attempt thus overstates the proton tolerance by more than two orders of magnitude at each of the three thresholds.